# Notes: end-to-end propagator through a gate-oxide stack

**Model.** I treat a gate oxide between two metal electrodes as a chain of $K$ atomic layers with one orbital per layer. The orbital energy is $e_0$, neighbouring layers are coupled by $t>0$, and I write $x=E-e_0$. The contacts add the retarded self-energy $s=-i\Gamma/2$ to the first and last layers, so

$$T=\Gamma^2|G_{1K}|^2 .$$

My assumed parameters are $e_0-E=$ 3 eV, $t=$ 1 eV, $\Gamma=$ 0.5 eV, layer spacing $a=$ 0.25 nm, and $K=8$.

I group the layers in pairs, giving $N=K/2$ cells with $M=2$ orbitals each. The cell matrix $H_n$ includes any contact self-energy. My convention is $V=H_{n-1,n}$, the block from cell $n$ (column) to cell $n-1$ (row). The second layer of the left cell touches the first layer of the right cell, so

$$V=\begin{pmatrix}0&0\\ t&0\end{pmatrix}.$$

## Attempt 1: WRONG

I start from $g_1=(E-H_1)^{-1}$ and add cells with

$$g_n=(E-H_n-Vg_{n-1}V^\dagger)^{-1},\qquad G_{1n}=G_{1,n-1}V^\dagger g_n \qquad\text{(wrong)}.$$

The element of $G_{1N}$ between the first layer of cell 1 and the second layer of cell $N$ then gives

$$T_{\text{wrong}}=\ 2.96 × 10⁻⁶.$$

## The symptom

I set the coupling between layers 1 and 2 to zero. This severs the chain, so $T$ must vanish. The recursion above still returns 2.26 × 10⁻⁶. Current is getting past a missing bond.

## The faulty line

The fault is the term $Vg_{n-1}V^\dagger$, and the propagator line repeats it. For the $V$ above,

$$V^\dagger gV=\begin{pmatrix}t^2g_{22}&0\\0&0\end{pmatrix},\qquad VgV^\dagger=\begin{pmatrix}0&0\\0&t^2g_{11}\end{pmatrix}.$$

The left part of the stack should act on the first layer of the new cell, through the second layer of the old one. The reversed product does the opposite. It describes a chain with the layers in the order 2, 1, 4, 3, 6, 5, 8, 7, in which layer 2 is a dangling end.

With one orbital per block, $V$ is a number and $VgV^*=V^*gV=|V|^2g$. Reversing the propagator line then changes at most the phase of $G_{1K}$ and leaves $T$ alone. A test of $T$ with $M=1$ cannot reveal this slip.

## Mended derivation

Let $A$ be $E-H$ for the first $n-1$ cells. Adding cell $n$ gives

$$E-H=\begin{pmatrix}A&-v\\-v^\dagger&E-H_n\end{pmatrix},$$

where $v$ has one nonzero block, $V$, in its last block row. Provided the inverses exist, block inversion gives the last diagonal block as $(E-H_n-v^\dagger A^{-1}v)^{-1}$ and the column above it as $A^{-1}v\,g_n$. Hence

$$\boxed{g_n=(E-H_n-V^\dagger g_{n-1}V)^{-1},\qquad G_{1n}=G_{1,n-1}Vg_n}$$

Here $G_{1,n-1}$ belongs to the stack of $n-1$ cells, before cell $n$ is attached. Each step costs of order $M^3$ by elimination, so the total is of order $NM^3$, against $(NM)^3$ for dense elimination of the full matrix.

Now I take $M=1$. Each $g_n$ is a ratio of successive leading determinants of $E-H-\Sigma$, so the product telescopes:

$$G_{1K}=\frac{t^{K-1}}{D},\qquad D=D_K+i\Gamma D_{K-1}-\tfrac14\Gamma^2D_{K-2}.$$

$D_k$ is the determinant for $k$ layers without contacts. It obeys $D_k=xD_{k-1}-t^2D_{k-2}$ with $D_0=1$ and $D_1=x$. Outside the band, $|x|>2t$, I set $|x|=2t\cosh\kappa$ and $\sigma=\operatorname{sign}x$, which gives

$$D_k=(\sigma t)^k\,\frac{\sinh[(k+1)\kappa]}{\sinh\kappa}.$$

For large $K$, $|D|$ grows as $t^Ke^{K\kappa}$. With $L=Ka$,

$$T\propto e^{-\beta L},\qquad \beta=\frac2a\operatorname{arccosh}\frac{|E-e_0|}{2t}.$$

For the model stack, $\beta=$ 7.70 nm$^{-1}$ and $T=$ 3.68 × 10⁻⁸.

## Size of the error

In the rewired chain the contacts sit at positions 2 and $K-1$, with one dangling layer beyond each. The cofactors give

$$G_{\text{wrong}}=\frac{t^{K-3}x^2}{D'},\qquad D'=D_K+i\Gamma xD_{K-2}-\tfrac14\Gamma^2x^2D_{K-4}.$$

For large $K$ the ratio of transmissions tends to a constant:

$$\frac{T_{\text{wrong}}}{T}\to\left(\frac{x}{t}\right)^4\left[\frac{1+\Gamma^2e^{-2\kappa}/4t^2}{1+\Gamma^2x^2e^{-4\kappa}/4t^4}\right]^2 .$$

The slip therefore leaves $\beta$ intact and spoils the prefactor, so a plot of $\ln T$ against thickness has the right limiting slope. For the eight-layer model, $T_{\text{wrong}}$ is too large by a factor of 80.5. Read through $e^{-\beta L}$, that factor amounts to 0.570 nm of missing oxide in a stack of 2.00 nm.